# The Wulff Shape: Facet Energies, Facet Distances and the Crystal's Centre: test program

```python
"""Wulff theorem: at fixed volume V the surface energy E = sum(gamma_i A_i)
is least for the scaled body W = {x: x.n_i <= gamma_i}, and every facet that
is present has distance h_i = scale * gamma_i from one common point.
gamma_i: facet energy (J/m^2), A_i: area (nm^2), h_i: distance (nm),
n_i: outward unit normal, scale = (V/|W|)^(1/3), |W|: volume of W.
For W itself the distances carry the numerical values of gamma in J/m^2.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.optimize import minimize
from scipy.spatial import ConvexHull, HalfspaceIntersection

indices = np.array([m for m in product((-1, 0, 1), repeat=3) if any(m)])
normals = indices / np.linalg.norm(indices, axis=1)[:, None]
order = np.abs(indices).sum(axis=1)
gamma = np.select([order == 1, order == 2], [1.0, 1.3], default=1.7)
top = np.where((indices == (0, 0, 1)).all(axis=1))[0][0]
gamma[top] = 1.4
volume = 500.0


def polyhedron(distances, directions=normals):
    """Geometry of the intersection of half-spaces x.n <= distance."""
    planes = np.column_stack([directions, -np.asarray(distances)])
    corners = HalfspaceIntersection(planes, np.zeros(3)).intersections
    hull = ConvexHull(corners)
    triangles = corners[hull.simplices]
    cross = np.cross(triangles[:, 1] - triangles[:, 0],
                     triangles[:, 2] - triangles[:, 0])
    triangle_areas = np.linalg.norm(cross, axis=1) / 2
    owner = np.argmax(hull.equations[:, :3] @ directions.T, axis=1)
    areas = np.bincount(owner, triangle_areas, minlength=len(directions))
    cone_volumes = triangle_areas * (-hull.equations[:, 3]) / 3
    centroid = (cone_volumes[:, None] * triangles.mean(axis=1) * 0.75).sum(axis=0)
    return SimpleNamespace(volume=hull.volume, areas=areas,
                           support=(corners @ directions.T).max(axis=0),
                           centroid=centroid / hull.volume)


# The Wulff body, its contact property and its energy
wulff = polyhedron(gamma)
present = wulff.areas > 1e-8
assert np.array_equal(present, order < 3)
assert np.allclose(wulff.support[present], gamma[present], atol=1e-9)
assert np.all(wulff.support[~present] < gamma[~present])
assert abs(wulff.areas @ gamma - 3 * wulff.volume) < 1e-8
bound_factor = 3 * wulff.volume ** (1 / 3)

# Direct minimization over shapes with fourfold symmetry about z and no {111}
# planes; among these, side and bottom distances fix size and origin only
allowed = order < 3
allowed_indices = indices[allowed]
allowed_order = order[allowed]


def reduced_energy(free):
    if min(free) < 0.2:
        return 1e6
    distances = np.ones(len(allowed_indices))
    z_index = allowed_indices[:, 2]
    distances[(allowed_order == 1) & (z_index == 1)] = free[0]
    for z_value, distance in zip((0, 1, -1), free[1:]):
        distances[(allowed_order == 2) & (z_index == z_value)] = distance
    shape = polyhedron(distances, normals[allowed])
    return shape.areas @ gamma[allowed] / shape.volume ** (2 / 3)


start = np.array([1.15, 1.25, 1.22, 1.20])
search = minimize(reduced_energy, start, method="Nelder-Mead",
                  options=dict(xatol=1e-7, fatol=1e-12, maxiter=2500, maxfev=4000))
assert np.allclose(search.x, [1.4, 1.3, 1.3, 1.3], atol=2e-4)
assert abs(search.fun - bound_factor) < 1e-7

# Asymmetric competitors and the freedom to move the origin
rng = np.random.default_rng(4)
shift = np.array([0.0, 0.0, -0.2])
shifted_gamma = gamma + normals @ shift
energy_ratios = []
for _ in range(200):
    trial = polyhedron(gamma * rng.uniform(0.7, 1.4, len(gamma)))
    energy = trial.areas @ gamma
    energy_ratios.append(energy / (bound_factor * trial.volume ** (2 / 3)))
    assert abs(trial.areas @ shifted_gamma - energy) < 1e-7
assert min(energy_ratios) > 1
shifted = polyhedron(shifted_gamma)
assert np.allclose(shifted.areas, wulff.areas, atol=1e-8)
assert np.allclose(shifted.centroid - wulff.centroid, shift, atol=1e-8)

# Volume-matching map from a rectangular block to W
block = np.array([2.0, 1.0, 1.0])
edges = np.linspace(-1, 1, 401)
middles = (edges[1:] + edges[:-1]) / 2
upward, downward = normals[:, 2] > 0, normals[:, 2] < 0
upright = normals[:, 2] == 0


def column(x, y):
    """Lower end, upper end and inside flag of W along z at x, y."""
    x, y = np.broadcast_arrays(x, y)
    room = gamma - x[..., None] * normals[:, 0] - y[..., None] * normals[:, 1]
    high = (room[..., upward] / normals[upward, 2]).min(axis=-1)
    low = (room[..., downward] / normals[downward, 2]).max(axis=-1)
    inside = (room[..., upright] >= -1e-12).all(axis=-1) & (high > low)
    return low, high, inside


def cumulative(weights):
    total = np.concatenate([[0.0], np.cumsum(weights)])
    return total / total[-1]


low, high, inside = column(middles[:, None], middles[None, :])
slice_fraction = cumulative(np.where(inside, high - low, 0).sum(axis=1))


def transport(point):
    fraction = np.clip(point / block, 1e-9, 1 - 1e-9)
    x = np.interp(fraction[0], slice_fraction, edges)
    low, high, inside = column(x, middles)
    y = np.interp(fraction[1], cumulative(np.where(inside, high - low, 0)), edges)
    low, high, _ = column(x, y)
    return np.array([x, y, low + fraction[2] * (high - low)])


step = 0.005
divergences, determinants = [], []
nodes = (np.arange(6) + 0.5) / 6
for fraction in product(nodes, repeat=3):
    point = np.array(fraction) * block
    jacobian = np.column_stack([
        (transport(point + d) - transport(point - d)) / (2 * step)
        for d in step * np.eye(3)])
    divergences.append(np.trace(jacobian))
    determinants.append(np.linalg.det(jacobian))
block_volume = block.prod()
expected_determinant = wulff.volume / block_volume
# Tolerances cover the 0.005 grid and differences taken across kinks
assert np.allclose(determinants, expected_determinant, rtol=0.03)
volume_integral = np.mean(divergences) * block_volume

flux = 0.0
block_energy = 0.0
face_nodes = (np.arange(8) + 0.5) / 8
for axis, side in product(range(3), (0, 1)):
    outward = np.zeros(3)
    outward[axis] = 2 * side - 1
    face_gamma = gamma[np.argmax(normals @ outward)]
    face_area = block_volume / block[axis]
    values = []
    for pair in product(face_nodes, repeat=2):
        point = np.insert(np.array(pair), axis, side) * block
        values.append(transport(point) @ outward)
    assert max(values) <= face_gamma + 0.01
    flux += np.mean(values) * face_area
    block_energy += face_gamma * face_area
block_bound = bound_factor * block_volume ** (2 / 3)
assert abs(volume_integral / flux - 1) < 0.02
assert block_bound < flux < block_energy

# Crystal of the chosen volume; each facet is displaced separately
scale = (volume / wulff.volume) ** (1 / 3)
crystal = polyhedron(scale * gamma)
crystal_energy = crystal.areas @ gamma
assert abs(crystal.volume - volume) < 1e-7
assert abs(crystal_energy - 3 * volume / scale) < 1e-7
facet_slopes = np.full(len(gamma), np.nan)
for i in np.where(present)[0]:
    displacement = np.zeros(len(gamma))
    displacement[i] = 1e-3
    outer = polyhedron(scale * gamma + displacement)
    inner = polyhedron(scale * gamma - displacement)
    facet_slopes[i] = ((outer.areas - inner.areas) @ gamma
                       / (outer.volume - inner.volume))
assert np.allclose(facet_slopes[present], 2 / scale, rtol=1e-4)

# Competing shapes and the appearance of the missing facets
axis_faces = order == 1
cube = polyhedron(np.ones(6), normals[axis_faces])
best_block = polyhedron(gamma[axis_faces], normals[axis_faces])
cube_energy, best_block_energy = [
    shape.areas @ gamma[axis_faces] * (volume / shape.volume) ** (2 / 3)
    for shape in (cube, best_block)]
assert crystal_energy < best_block_energy < cube_energy
lower_gamma = np.where(order == 3, 1.5, gamma)
lower_shape = polyhedron(lower_gamma)
assert np.all(lower_shape.areas[order == 3] > 1e-4)
assert np.allclose(lower_shape.support[order == 3], 1.5)
higher_shape = polyhedron(np.where(order == 3, 5.0, gamma))
assert np.allclose(higher_shape.areas, wulff.areas, atol=1e-8)


def facet(*index):
    return np.where((indices == index).all(axis=1))[0][0]


print(f"crystal volume: {volume:.1f} nm^3")
print(f"|W|: {wulff.volume:.5f} (J/m^2)^3")
print(f"scale: {scale:.5f} nm per J/m^2")
print("facet: gamma J/m^2, distance nm, area of one nm^2, dE/dV GPa")
for name, i in (("top", top), ("bottom", facet(0, 0, -1)),
                ("side", facet(1, 0, 0)), ("upright 110", facet(1, 1, 0)),
                ("upper 101", facet(1, 0, 1)), ("lower 10-1", facet(1, 0, -1))):
    print(f"{name}: {gamma[i]:.2f}, {crystal.support[i]:.4f}, "
          f"{crystal.areas[i]:.4f}, {facet_slopes[i]:.5f}")
corner = facet(1, 1, 1)
print(f"111 gamma: {gamma[corner]:.2f} J/m^2")
print(f"111 appearance threshold: {wulff.support[corner]:.5f} J/m^2")
print(f"111 touching-plane distance: {crystal.support[corner]:.4f} nm")
print(f"111 plane at scale*gamma: {scale * gamma[corner]:.4f} nm")
print(f"lowered 111 gamma: {lower_gamma[corner]:.2f} J/m^2")
lower_scale = (volume / lower_shape.volume) ** (1 / 3)
print(f"area of one upper 111 facet then: "
      f"{lower_shape.areas[corner] * lower_scale**2:.4f} nm^2")
print(f"2/scale: {2 / scale:.5f} GPa")
print(f"Wulff energy: {crystal_energy:.3f} aJ")
print(f"Wulff energy: {crystal_energy * 1e-21 / elementary_charge:.4f} keV")
print(f"best block energy: {best_block_energy:.3f} aJ")
print(f"cube energy: {cube_energy:.3f} aJ")
print(f"cube excess: {100 * (cube_energy / crystal_energy - 1):.3f} percent")
print(f"best block excess: "
      f"{100 * (best_block_energy / crystal_energy - 1):.3f} percent")
print(f"centroid height above Wulff point: {crystal.centroid[2]:.4f} nm")
top_ratio = (crystal.support[top] - crystal.centroid[2]) / gamma[top]
bottom = facet(0, 0, -1)
bottom_ratio = (crystal.support[bottom] + crystal.centroid[2]) / gamma[bottom]
print(f"top distance/gamma from centroid: {top_ratio:.4f} nm per J/m^2")
print(f"bottom distance/gamma from centroid: {bottom_ratio:.4f} nm per J/m^2")
print("search start (top, 110, 101, 10-1; side=bottom=1):",
      " ".join(f"{v:.2f}" for v in start))
print("search result (same order, relative to side):",
      " ".join(f"{v:.5f}" for v in search.x))
print(f"search minimum E/V^(2/3): {search.fun:.6f} J/m^2")
print(f"derived minimum E/V^(2/3): {bound_factor:.6f} J/m^2")
print(f"random shapes tested: {len(energy_ratios)}")
print(f"lowest random energy/bound: {min(energy_ratios):.5f}")
print("map test block edges:", " ".join(f"{v:.1f}" for v in block), "nm")
print(f"map determinant expected: {expected_determinant:.4f} (J/m^2/nm)^3")
print(f"map determinant range: {min(determinants):.4f} to "
      f"{max(determinants):.4f} (J/m^2/nm)^3")
print(f"map test lower bound: {block_bound:.4f} aJ")
print(f"map volume integral (coarse sampling): {volume_integral:.4f} aJ")
print(f"map surface flux (coarse sampling): {flux:.4f} aJ")
print(f"map test block energy: {block_energy:.4f} aJ")
print(f"origin shift of gamma along z: {shift[2]:.2f} J/m^2")
print(f"shifted top gamma: {shifted_gamma[top]:.2f} J/m^2")
print(f"shifted bottom gamma: {shifted_gamma[bottom]:.2f} J/m^2")
print("checks complete")
```

It prints:

```
crystal volume: 500.0 nm^3
|W|: 8.38579 (J/m^2)^3
scale: 3.90669 nm per J/m^2
facet: gamma J/m^2, distance nm, area of one nm^2, dE/dV GPa
top: 1.40, 5.4694, 11.7374, 0.51194
bottom: 1.00, 3.9067, 42.9201, 0.51194
side: 1.00, 3.9067, 42.9201, 0.51194
upright 110: 1.30, 5.0787, 6.1279, 0.51194
upper 101: 1.30, 5.0787, 17.1527, 0.51194
lower 10-1: 1.30, 5.0787, 6.1279, 0.51194
111 gamma: 1.70 J/m^2
111 appearance threshold: 1.59217 J/m^2
111 touching-plane distance: 6.2201 nm
111 plane at scale*gamma: 6.6414 nm
lowered 111 gamma: 1.50 J/m^2
area of one upper 111 facet then: 1.1848 nm^2
2/scale: 0.51194 GPa
Wulff energy: 383.957 aJ
Wulff energy: 2.3965 keV
best block energy: 401.660 aJ
cube energy: 403.175 aJ
cube excess: 5.005 percent
best block excess: 4.611 percent
centroid height above Wulff point: 0.3639 nm
top distance/gamma from centroid: 3.6468 nm per J/m^2
bottom distance/gamma from centroid: 4.2706 nm per J/m^2
search start (top, 110, 101, 10-1; side=bottom=1): 1.15 1.25 1.22 1.20
search result (same order, relative to side): 1.40000 1.30000 1.30000 1.30000
search minimum E/V^(2/3): 6.094937 J/m^2
derived minimum E/V^(2/3): 6.094937 J/m^2
random shapes tested: 200
lowest random energy/bound: 1.02305
map test block edges: 2.0 1.0 1.0 nm
map determinant expected: 4.1929 (J/m^2/nm)^3
map determinant range: 4.1923 to 4.1947 (J/m^2/nm)^3
map test lower bound: 9.6751 aJ
map volume integral (coarse sampling): 10.2755 aJ
map surface flux (coarse sampling): 10.3327 aJ
map test block energy: 10.8000 aJ
origin shift of gamma along z: -0.20 J/m^2
shifted top gamma: 1.20 J/m^2
shifted bottom gamma: 1.20 J/m^2
checks complete
```
